# Stark resonance of hydrogen $1s$: complex rotation and Borel--Pad\'e summation: a program that tests the result

```python
# Stark resonance of hydrogen 1s (m=0), H = -Lap/2 - 1/r + F z, hartree atomic units.
# Under test: the resonance E = Er - i Gamma/2 is a theta-independent eigenvalue of
# H(th) = e^{-2i th} T + e^{-i th} V + e^{i th} F Z in a Coulomb-Sturmian basis
# x^{l+1} e^{-x/2} L_n^{2l+1}(x) Y_l0, x = 2 lam r; at F = 0.1 it rounds to
# -0.52742 - 0.00727i; it equals the root of the separated parabolic equations and
# the lateral Borel sum of the series sum_N E_N F^N, approximated by Borel-Pade.
# S overlap, K radial kinetic matrix in x, X matrix of x cos(polar angle).
import numpy as np, scipy.sparse as sp, sympy as sy, mpmath as mp
from scipy.sparse.linalg import splu
from scipy.special import genlaguerre, eval_legendre
from scipy.constants import physical_constants as pc
from fractions import Fraction
from math import factorial, sqrt, pi, cos, exp
mp.mp.dps = 120

def jac(a, N):
    n = np.arange(N, dtype=float)
    o = -np.sqrt((n[:-1] + 1) * (n[:-1] + a + 1))
    return sp.diags([o, 2 * n + a + 1, o], [-1, 0, 1])

def matrices(lmax, N):
    n = np.arange(N, dtype=float)
    S = sp.block_diag([jac(2 * l + 1, N) for l in range(lmax + 1)])
    K = sp.diags(np.concatenate([n + l + 1 for l in range(lmax + 1)])) - S / 4
    B = [[None] * (lmax + 1) for _ in range(lmax + 1)]
    for l in range(lmax):
        a = 2 * l + 1
        C = sp.diags([np.sqrt((n + a + 1) * (n + a + 2)),
                      -2 * np.sqrt(n[1:] * (n[1:] + a + 1)),
                      np.sqrt(n[2:] * (n[2:] - 1))], [0, -1, -2])
        blk = (l + 1) / sqrt((2 * l + 1) * (2 * l + 3)) * (C @ jac(a + 2, N))
        B[l][l + 1] = blk
        B[l + 1][l] = blk.T
    return S.tocsc(), K.tocsc(), sp.bmat(B).tocsc()

def rotated(mats, F, th, lam):
    S, K, X = mats
    T = 2 * lam**2 * np.exp(-2j * th) * K
    V = -2 * lam * np.exp(-1j * th) * sp.identity(S.shape[0], format='csc')
    W = F * np.exp(1j * th) / (2 * lam) * X
    return (T + V + W).tocsc(), (1j * (-2 * T - V + W)).tocsc()

def refine(mats, F, th, lam, shift):
    S = mats[0]
    H, dH = rotated(mats, F, th, lam)
    c = np.zeros(S.shape[0], complex); c[0] = 1
    for _ in range(4):
        lu = splu((H - shift * S).tocsc())
        for _ in range(8):
            c = lu.solve(S @ c); c /= np.linalg.norm(c)
        E = (c @ (H @ c)) / (c @ (S @ c))
        shift = E + 1e-6
    return E, (c @ (dH @ c)) / (c @ (S @ c))

def fmt(z, d=10):
    return f"{z.real:.{d}f} {z.imag:+.{d}f}i"

# matrix elements against quadrature of the defining integrals
lm, Nq = 3, 5
xq, wq = np.polynomial.laguerre.laggauss(30)
mu, wm = np.polynomial.legendre.leggauss(12)
idx = [(l, n) for l in range(lm + 1) for n in range(Nq)]
P = [np.poly1d(genlaguerre(n, 2 * l + 1).c) * np.poly1d([1.0] + [0.0] * (l + 1))
     * sqrt(factorial(n) / factorial(n + 2 * l + 1)) for l, n in idx]
Sa, Ka, Xa = [m.toarray() for m in matrices(lm, Nq)]
for i, (l, n) in enumerate(idx):
    for j, (l2, n2) in enumerate(idx):
        pl = eval_legendre(l, mu) * eval_legendre(l2, mu) * sqrt((2*l+1) * (2*l2+1)) / 2
        a0, a1 = wm @ pl, wm @ (pl * mu)
        u, v = P[i](xq), P[j](xq)
        du, dv = P[i].deriv()(xq) - u / 2, P[j].deriv()(xq) - v / 2
        assert abs(a0 * (wq @ (u * v)) - Sa[i, j]) < 1e-8
        assert abs(a0 * (wq @ (u * v / xq)) - (i == j)) < 1e-8
        assert abs(a0 * (wq @ (du * dv + l * (l + 1) * u * v / xq**2)) - Ka[i, j]) < 1e-8
        assert abs(a1 * (wq @ (u * v * xq)) - Xa[i, j]) < 1e-7

# semigroup of a p^2/2 + i F z (z = i d/dp) and the minimum that fixes its norm
p, s, t, Fs, a, k = sy.symbols('p s t F a k')
I2 = sy.integrate((p + Fs * t)**2, (t, 0, s))
Lg = -k * (p + Fs * s)**2 - a * I2 / 2
assert sy.expand(sy.diff(Lg, s) - Fs * sy.diff(Lg, p) + a * p**2 / 2) == 0
pmin = sy.solve(sy.diff(I2, p), p)[0]
assert sy.expand(I2.subs(p, pmin) - Fs**2 * s**3 / 12) == 0

big = matrices(30, 50)
th0, lam0, F0 = 0.5, 1.0, 0.1
assert abs(refine(big, 0.0, th0, lam0, -0.49)[0] + 0.5) < 1e-10
assert abs(refine(big, 0.0, th0, lam0, -0.12)[0] + 0.125) < 1e-10

# dE/dtheta against a central difference in a deliberately poor basis
tiny = matrices(3, 5)
Et, dEt = refine(tiny, F0, th0, lam0, -0.527 - 0.007j)
h = 1e-4
fd = (refine(tiny, F0, th0 + h, lam0, Et + 1e-4)[0]
      - refine(tiny, F0, th0 - h, lam0, Et + 1e-4)[0]) / (2 * h)
assert abs(dEt) > 1e-6 and abs(fd - dEt) < 1e-4 * abs(dEt) + 1e-9

# location: slowest eigenvalue in a window
small = matrices(12, 20)
H, dH = rotated(small, F0, th0, lam0)
Sd = small[0].toarray()
ev, vec = np.linalg.eig(np.linalg.solve(Sd, H.toarray()))
speed = np.abs(np.sum(vec * (dH @ vec), 0) / np.sum(vec * (Sd @ vec), 0))
win = np.where((abs(ev.real + 0.5) < 0.1) & (abs(ev.imag) < 0.1))[0]
pick = win[np.argmin(speed[win])]
assert speed[pick] < 1e-3 and np.median(speed) > 0.1
E0, dE0 = refine(big, F0, th0, lam0, ev[pick] + 1e-4)
assert abs(E0 - ev[pick]) < 1e-4 and abs(dE0) < 1e-7
spread = max(abs(refine(big, F0, th, lam, E0 + 1e-3)[0] - E0)
             for th, lam in [(0.4, 1.0), (0.6, 1.0), (0.5, 1.5)])
assert spread < 1e-9
assert abs(E0.real + 0.52742) < 5e-6 and abs(E0.imag + 0.00727) < 5e-6

# Frobenius solution of the separated parabolic equations
def frob(x, beta, E, g):
    c1, c2, c3 = -beta * x, -E * x**2 / 2, g * x**3 / 4
    t2, t1, t0 = mp.mpc(0), mp.mpc(0), mp.mpc(1)
    tot = t0
    for kk in range(300):
        t2, t1, t0 = t1, t0, (c1 * t0 + c2 * t1 + c3 * t2) / (kk + 1)**2
        tot += t0
    return tot

def parabolic(F, guess, R=50):
    with mp.workdps(50):
        F = mp.mpf(F); E = mp.mpc(round(guess.real, 3), round(guess.imag, 3))
        eps = mp.sqrt(-2 * E); f = F / (4 * eps**3)
        b = eps * (0.5 + 2 * f - 18 * f**2)
        x1, x2, d = mp.mpf(R), R * mp.expjpi(mp.mpf(1) / 3), mp.mpf(10)**-18
        for _ in range(30):
            f1, f2 = frob(x1, b, E, F), frob(x2, 1 - b, E, -F)
            A, B = (frob(x1, b, E + d, F) - f1) / d, (frob(x1, b + d, E, F) - f1) / d
            C, D = (frob(x2, 1 - b, E + d, -F) - f2) / d, (frob(x2, 1 - b - d, E, -F) - f2) / d
            det = A * D - B * C
            dE, db = (f1 * D - f2 * B) / det, (A * f2 - C * f1) / det
            E -= dE; b -= db
            if abs(dE) + abs(db) < 1e-18:
                return complex(E), complex(b)
    raise AssertionError("Newton did not converge")

fields = [0.03, 0.04, 0.06, 0.1]
rot = {F: refine(big, F, th0, lam0, -0.5 - 2.25 * F**2)[0] for F in fields[:-1]}
rot[F0] = E0
par = {F: parabolic(F, rot[F]) for F in fields}
for F in fields:
    assert abs(rot[F] - par[F][0]) < 1e-9
assert abs(rot[0.03].imag / par[0.03][0].imag - 1) < 1e-3
assert abs(parabolic(F0, E0, 40)[0] - par[F0][0]) < 1e-12

# exact series: Riccati recursion (absolute values), then Lagrange inversion
NM = 120
w = [None, np.array([2, 1], dtype=object)]
for n in range(2, NM + 1):
    Sg = np.zeros(n + 1, dtype=object)
    for j in range(1, n // 2 + 1):
        wb = w[n - j] if 2 * j == n else 2 * w[n - j]
        for i, cf in enumerate(w[j]):
            Sg[i:i + n - j + 1] += cf * wb
    for kk in range(n, 0, -1):
        Sg[kk - 1] += (kk + 1) * Sg[kk]
    w.append(Sg)
Ac = [1] + [-2 * int(w[2 * n][0]) for n in range(1, NM // 2 + 1)]
Ec = [Fraction(-1, 2)]
for n in range(1, NM // 2 + 1):
    al, Pw = 6 * n - 2, [1]
    for kk in range(1, n + 1):
        Pw.append(sum((al * j - kk + j) * Ac[j] * Pw[kk - j] for j in range(1, kk + 1)) // kk)
    Ec.append(Fraction(Pw[n], al * 16**n))
Em = [mp.mpf(c.numerator) / c.denominator for c in Ec]
assert all(c < 0 for c in Ec)

# Rayleigh-Schroedinger theory in the spherical basis, lam = 1
S, K, X = [m.toarray() for m in matrices(11, 24)]
dim = S.shape[0]
psi = [np.eye(dim)[0] / sqrt(S[0, 0])]
g0 = S @ psi[0]
M = np.block([[2 * K - 2 * np.eye(dim) + 0.5 * S, g0[:, None]], [g0[None, :], np.zeros((1, 1))]])
rs = [-0.5]
for n in range(1, 11):
    rs.append(psi[0] @ X @ psi[n - 1] / 2)
    rhs = -X @ psi[n - 1] / 2 + S @ sum(rs[j] * psi[n - j] for j in range(1, n + 1))
    psi.append(np.linalg.solve(M, np.append(rhs, 0))[:-1])
for n in range(1, 6):
    assert abs(rs[2 * n] / float(Ec[n]) - 1) < 1e-8

# large-order fit of a_k, then prediction of the width
Ns = list(range(98, 121, 2))
ratio = {N: -Em[N // 2] / (6 / mp.pi * mp.mpf(1.5)**N * mp.factorial(N)) for N in Ns}
A = mp.matrix([[(mp.mpf(2) / 3)**q * mp.factorial(N - q) / mp.factorial(N)
                for q in range(12)] for N in Ns])
sol = mp.lu_solve(A, mp.matrix([ratio[N] for N in Ns]))
ak = [float(sol[q]) for q in range(12)]
assert abs(ak[0] - 1) < 1e-8
lead = lambda F: 4 / F * exp(-2 / (3 * F))
Gpred = lead(0.03) * sum(ak[q] * 0.03**q for q in range(7))
assert abs(Gpred / (-2 * rot[0.03].imag) - 1) < 2e-3

# Borel-Pade in y = (3s/2)^2, integrated along arg t = phi
Bc = [Em[n] / mp.factorial(2 * n) * (mp.mpf(4) / 9)**n for n in range(len(Em))]
pades = {m: mp.pade(Bc[:2 * m + 1], m, m) for m in (5, 10, 20, 30)}
gx, gw = np.polynomial.legendre.leggauss(20)
def borel(F, m, phi=pi / 4):
    num, den = pades[m][0][::-1], pades[m][1][::-1]
    ph, tot = np.exp(1j * phi), 0j
    for j in range(int(10 / cos(phi)) + 1):
        for xx, ww in zip(gx, gw):
            tt = (4 * j + 2 + 2 * xx) * ph
            y = mp.mpc(complex(1.5 * F * tt))**2
            tot += 2 * ww * np.exp(-tt) * complex(mp.polyval(num, y) / mp.polyval(den, y))
    return tot * ph
bp = {F: borel(F, 30) for F in fields}
for F, tol in zip(fields, [1e-9, 1e-9, 1e-7, 5e-5]):
    assert abs(bp[F] - rot[F]) < tol
assert abs(bp[F0] - par[F0][0]) > abs(bp[0.04] - par[0.04][0])
bm = {m: borel(F0, m) for m in (5, 10, 20)}; bm[30] = bp[F0]
assert abs(bm[30] - E0) < abs(bm[5] - E0)
b60 = borel(F0, 30, pi / 3)
assert abs(b60 - bm[30]) < 5e-5

eV = pc['Hartree energy in eV'][0]; fs = pc['atomic unit of time'][0] * 1e15
print(f"F = {F0} au = {F0 * pc['atomic unit of electric field'][0]:.5e} V/m; theta = {th0} rad, lam = {lam0} 1/bohr")
print(f"basis (lmax,N)=(3,5): E = {fmt(Et, 6)} Eh")
print(f"  dE/dtheta formula {dEt:.5e}, difference {fd:.5e} Eh/rad")
print(f"dense (12,20), dim {len(ev)}: {len(win)} eigenvalue(s) in window")
print(f"  picked E = {fmt(ev[pick], 8)} Eh, |dE/dtheta| = {speed[pick]:.1e} Eh/rad")
print(f"  median |dE/dtheta| = {np.median(speed):.2f} Eh/rad; below 1e-4: {int(np.sum(speed < 1e-4))}")
for lx, N in [(4, 8), (8, 14), (16, 25), (30, 50)]:
    e = refine(matrices(lx, N), F0, th0, lam0, E0 + 1e-3)[0]
    print(f"basis ({lx},{N}): E = {fmt(e)} Eh, error {abs(e - par[F0][0]):.1e} Eh")
print(f"spread over theta 0.4-0.6, lam 1-1.5: {spread:.1e} Eh; |dE/dtheta| = {abs(dE0):.1e} Eh/rad")
print(f"Frobenius (R=50 bohr): E = {fmt(par[F0][0], 12)} Eh")
print(f"  beta1 = {fmt(par[F0][1], 8)} (dimensionless)")
G = -2 * E0.imag
print(f"Er = {E0.real:.9f} Eh = {E0.real * eV:.5f} eV; shift from -1/2 = {E0.real + 0.5:.9f} Eh")
print(f"Gamma = {G:.9f} Eh = {G * eV:.5f} eV; lifetime = {1 / G:.3f} au = {fs / G:.4f} fs")
print("b_1..b_4 =", [(-1)**(n + 1) * int(w[n][0]) for n in range(1, 5)])
part = -0.5
for n in range(1, 7):
    term = float(Ec[n]) * F0**(2 * n); part += term
    print(f"E_{2 * n} = {Ec[n]} au; term {term:.6f}, partial sum {part:.6f} Eh")
print(f"E_120 = {mp.nstr(Em[60], 8)} au; ratio to leading law {float(ratio[120]):.8f}")
print("fitted a_0..a_6 (au; later values not converged to the digits shown, the last only a rough estimate):", ", ".join(f"{x:.7g}" for x in ak[:7]))
print(f"F=0.03: Gamma leading {lead(0.03):.5e}, with a_k {Gpred:.5e}, rotation {-2 * rot[0.03].imag:.5e} Eh")
print(f"F=0.1: Gamma leading law {lead(F0):.6f} Eh; singularity at t = {2 / (3 * F0):.4f}")
for m in (5, 10, 20, 30):
    print(f"Borel-Pade [{m}/{m}], phi=pi/4: {fmt(bm[m])} Eh, error {abs(bm[m] - par[F0][0]):.1e} Eh")
print(f"Borel-Pade [30/30], phi=pi/3: {fmt(b60)} Eh, error {abs(b60 - par[F0][0]):.1e} Eh")
for F in fields:
    print(f"F={F}: rotation Er = {rot[F].real:.11f}, Gamma = {-2 * rot[F].imag:.6e} Eh")
    print(f"  |rot-Frob| = {abs(rot[F] - par[F][0]):.1e}, |BP-Frob| = {abs(bp[F] - par[F][0]):.1e} Eh, BP Gamma = {-2 * bp[F].imag:.6e} Eh")
print("all assertions hold")
```

Printed output:

```
F = 0.1 au = 5.14221e+10 V/m; theta = 0.5 rad, lam = 1.0 1/bohr
basis (lmax,N)=(3,5): E = -0.527278 -0.007420i Eh
  dE/dtheta formula 7.30328e-04+3.16064e-04j, difference 7.30328e-04+3.16064e-04j Eh/rad
dense (12,20), dim 260: 1 eigenvalue(s) in window
  picked E = -0.52741818 -0.00726906i Eh, |dE/dtheta| = 3.5e-12 Eh/rad
  median |dE/dtheta| = 2.18 Eh/rad; below 1e-4: 2
basis (4,8): E = -0.5273948226 -0.0072340792i Eh, error 4.2e-05 Eh
basis (8,14): E = -0.5274182260 -0.0072691645i Eh, error 1.2e-07 Eh
basis (16,25): E = -0.5274181751 -0.0072690568i Eh, error 2.3e-12 Eh
basis (30,50): E = -0.5274181751 -0.0072690568i Eh, error 6.7e-16 Eh
spread over theta 0.4-0.6, lam 1-1.5: 3.3e-16 Eh; |dE/dtheta| = 1.6e-16 Eh/rad
Frobenius (R=50 bohr): E = -0.527418175102 -0.007269056765i Eh
  beta1 = 0.55391498 +0.00308928i (dimensionless)
Er = -0.527418175 Eh = -14.35178 eV; shift from -1/2 = -0.027418175 Eh
Gamma = 0.014538114 Eh = 0.39560 eV; lifetime = 68.785 au = 1.6638 fs
b_1..b_4 = [2, -18, 356, -10026]
E_2 = -9/4 au; term -0.022500, partial sum -0.522500 Eh
E_4 = -3555/64 au; term -0.005555, partial sum -0.528055 Eh
E_6 = -2512779/512 au; term -0.004908, partial sum -0.532962 Eh
E_8 = -13012777803/16384 au; term -0.007942, partial sum -0.540905 Eh
E_10 = -25497693122265/131072 au; term -0.019453, partial sum -0.560358 Eh
E_12 = -138963659571727791/2097152 au; term -0.066263, partial sum -0.626621 Eh
E_120 = -1.6429804e+220 au; ratio to leading law 0.95123116
fitted a_0..a_6 (au; later values not converged to the digits shown, the last only a rough estimate): 1, -8.916667, 25.56597, -158.7466, 469.1034, -10285.78, 7710.663
F=0.03: Gamma leading 2.97818e-08, with a_k 2.23768e-08, rotation 2.23753e-08 Eh
F=0.1: Gamma leading law 0.050905 Eh; singularity at t = 6.6667
Borel-Pade [5/5], phi=pi/4: -0.5274038022 -0.0072637197i Eh, error 1.5e-05 Eh
Borel-Pade [10/10], phi=pi/4: -0.5274192876 -0.0072688331i Eh, error 1.1e-06 Eh
Borel-Pade [20/20], phi=pi/4: -0.5274181740 -0.0072690485i Eh, error 8.3e-09 Eh
Borel-Pade [30/30], phi=pi/4: -0.5274181751 -0.0072690569i Eh, error 9.9e-11 Eh
Borel-Pade [30/30], phi=pi/3: -0.5274181751 -0.0072690569i Eh, error 9.9e-11 Eh
F=0.03: rotation Er = -0.50207427261, Gamma = 2.237529e-08 Eh
  |rot-Frob| = 1.2e-15, |BP-Frob| = 2.5e-15 Eh, BP Gamma = 2.237529e-08 Eh
F=0.04: rotation Er = -0.50377159101, Gamma = 3.892700e-06 Eh
  |rot-Frob| = 1.9e-16, |BP-Frob| = 1.1e-15 Eh, BP Gamma = 3.892700e-06 Eh
F=0.06: rotation Er = -0.50920345088, Gamma = 5.150775e-04 Eh
  |rot-Frob| = 1.2e-16, |BP-Frob| = 5.6e-15 Eh, BP Gamma = 5.150775e-04 Eh
F=0.1: rotation Er = -0.52741817510, Gamma = 1.453811e-02 Eh
  |rot-Frob| = 2.2e-16, |BP-Frob| = 9.9e-11 Eh, BP Gamma = 1.453811e-02 Eh
all assertions hold
```
